# Why thermal atomic layer etching is not deposition run backward

**Q:** Atomic layer deposition of alumina adds material in two self-limiting pulses, trimethylaluminium and water. Thermal atomic layer etching removes it in two self-limiting pulses. Every elementary step is reversible, so I take etching to be deposition run backward, with microscopic reversibility as the guarantee. What is wrong with that?

**A:** Start with the bookkeeping. For deposition, let $t$ molecules of Al(CH₃)₃ and $w$ of H₂O give one Al₂O₃ and $m$ CH₄. Aluminium gives $t=2$, oxygen $w=3$, carbon $m=3t=6$, and hydrogen agrees, $18+6=24$:

$$\mathrm{2\,Al(CH_3)_3+3\,H_2O\to Al_2O_3+6\,CH_4}.$$

What would this reaction consume if it ran backward?

**Q:** Alumina and methane. It would give back trimethylaluminium and water.

**A:** Now take an etch that doses HF and then Al(CH₃)₃, with AlF(CH₃)₂ and water as the volatile products, the fluoride counted as a monomer. Let one Al₂O₃ consume $h$ HF and $t$ Al(CH₃)₃ and release $d$ AlF(CH₃)₂ and $w$ H₂O. Oxygen gives $w=3$, fluorine $h=d$, carbon $3t=2d$. Hydrogen requires $h+9t=2w+6d$, which becomes $d+6d=6+6d$, so $d=6$. Then $h=6$ and $t=4$, and aluminium agrees, $2+4=6$:

$$\mathrm{Al_2O_3+6\,HF+4\,Al(CH_3)_3\to 6\,AlF(CH_3)_2+3\,H_2O}.$$

No methane is consumed, and Al(CH₃)₃ is a reagent here as it was in deposition. In reversed deposition it would be a product.

**Q:** But the film returns to where it started. Isn't that what reversal means?

**A:** Reversal must also restore the gas. Add the two reactions. The oxide and the water cancel, and what remains, divided by six, is

$$\mathrm{Al(CH_3)_3+HF\to AlF(CH_3)_2+CH_4}.$$

A reaction added to its own reverse leaves nothing. Here the film is restored while reagents have been turned into other molecules.

**Q:** Then does microscopic reversibility not apply to etching?

**A:** It applies to both processes, each paired with its own reverse. The reverse of this etch makes alumina from AlF(CH₃)₂ and water, releasing HF and Al(CH₃)₃. That is a deposition, but a different one from the methane-producing reaction.

**Q:** Stoichiometry does not tell me which way a reaction goes. Can you show what sets the direction when the reagents arrive in separate pulses?

**A:** A small model will do. Take an oxide MO of a divalent metal, a ligand L and a halogen X; a star marks a surface site. Deposition has the half-reactions

$$\mathrm{OH^*+ML_2\rightleftharpoons L^*+HL},\qquad \mathrm{L^*+H_2O\rightleftharpoons OH^*+HL},$$

and the second completes one added layer unit. Etching has

$$\mathrm{MO^*+2HX\rightleftharpoons MX_2^*+H_2O},\qquad \mathrm{MX_2^*+ML_2\rightleftharpoons MO^*+2MXL},$$

where the last MO* is the next layer, now exposed.

I assume ideal gases, independent sites, fixed temperature, and constant pressures within a pulse. Each pulse drives its own half-reaction alone. For deposition this is an idealisation: both backward steps need only HL, which is present in both pulses, so it is safe only while those backward rates are negligible, as they are at low by-product pressure. Every step, in either direction, needs a gas molecule, so an ideal purge freezes the surface. I leave out adsorption of ML₂ on the freshly exposed oxide during etching.

Let half-reaction $i$ have standard free energy $\Delta G_i^\circ$ and forward barrier $G_i^\ddagger$. Seen from the product side, the same transition state lies $G_i^\ddagger-\Delta G_i^\circ$ high. Transition-state theory gives the rates per site

$$a_i=\frac{kT}{h}e^{-G_i^\ddagger/kT}P_i^{\rm in},\qquad
b_i=\frac{kT}{h}e^{-(G_i^\ddagger-\Delta G_i^\circ)/kT}P_i^{\rm out}.$$

Here $h$ is Planck's constant, and $P_i^{\rm in}$ and $P_i^{\rm out}$ are products of reagent and by-product pressures, each divided by 1 bar and raised to its stoichiometric power. On division the barrier cancels:

$$r_i\equiv\frac{a_i}{b_i}=e^{-\Delta G_i^\circ/kT}\frac{P_i^{\rm in}}{P_i^{\rm out}}=e^{-\Delta G_i/kT}.$$

This is microscopic reversibility at work. It fixes a ratio of rates for one reaction and its reverse. $\Delta G_i$ is taken at the pressures present in the pulse, by-products included, and at equal occupation of the two surface states.

**Q:** And how do two such ratios give a direction for the whole cycle?

**A:** Let $\theta$ be the fraction of sites in the second state, L* for deposition or MX₂* for etching. In pulse 1,

$$\dot\theta=a_1(1-\theta)-b_1\theta,$$

so $\theta$ relaxes exponentially at rate $a_1+b_1$ towards $\theta_1=a_1/(a_1+b_1)=r_1/(1+r_1)$. In pulse 2,

$$\dot\theta=b_2(1-\theta)-a_2\theta,$$

and the target is $\theta_2=b_2/(a_2+b_2)=1/(1+r_2)$.

With pulse lengths $t_i$, put $e_i=e^{-(a_i+b_i)t_i}$. After many cycles the coverage repeats, because any deviation shrinks by $e_1e_2<1$ per cycle. Call it $u$ after pulse 1 and $v$ after pulse 2:

$$u=\theta_1(1-e_1)+e_1v,\qquad v=\theta_2(1-e_2)+e_2u.$$

Inserting each equation into the other gives

$$(1-e_1e_2)u=\theta_1(1-e_1)+e_1\theta_2(1-e_2),$$

$$(1-e_1e_2)v=\theta_2(1-e_2)+e_2\theta_1(1-e_1).$$

Pulse 2 takes a net fraction $u-v$ of sites through the step that completes a layer unit. This is the number $n$ of layers processed per cycle. Subtracting, the $\theta_1$ terms combine to $\theta_1(1-e_1)(1-e_2)$ and the $\theta_2$ terms to $-\theta_2(1-e_2)(1-e_1)$, so

$$n=(\theta_1-\theta_2)\frac{(1-e_1)(1-e_2)}{1-e_1e_2}.$$

The fraction is positive, so the sign sits in

$$\theta_1-\theta_2=\frac{r_1}{1+r_1}-\frac{1}{1+r_2}
=\frac{r_1(1+r_2)-(1+r_1)}{(1+r_1)(1+r_2)}
=\frac{r_1r_2-1}{(1+r_1)(1+r_2)}.$$

And $r_1r_2=e^{-\Delta G_{\rm cycle}/kT}$ with $\Delta G_{\rm cycle}=\Delta G_1+\Delta G_2$, each half at the pressures of its own pulse. In this model the cycle runs forward if $\Delta G_{\rm cycle}<0$. Barriers and pulse lengths change how much is processed per cycle, not the sign.

**Q:** Could I reverse deposition by dosing water first and the metal precursor second?

**A:** No. Once the cycle is periodic, the sequence 2, 1, 2, 1 is the sequence 1, 2, 1, 2 joined at another point. The same $n$ results, with the same sign. Reversing the order of the pulses does not reverse the reactions inside them.

**Q:** Your fluorination step takes two HX at once. Does the sign depend on that shortcut?

**A:** Not if the intermediate is completely frozen outside pulse 1. Put a state I between MO* and MX₂*, let both pulses saturate, and suppose that I reacts only during pulse 1. That pulse then equilibrates three states, and a fraction $\theta_I$ of sites ends in I. Pulse 2 leaves those sites alone. The other $s=1-\theta_I$ share themselves between MO* and MX₂*: the MX₂* fraction is $s\,r_1/(1+r_1)$ after pulse 1 and $s/(1+r_2)$ after pulse 2. The difference is the earlier $\theta_1-\theta_2$ multiplied by $s>0$. The yield falls and the sign stays.

An intermediate that decays outside pulse 1 is different. Two HX enter and one H₂O leaves, so at least one of the four step directions needs no gas molecule, and a purge does not stop it. Suppose I can lose HX and return to MO*. Take $r_1=2$, $r_2=1$ and, after pulse 1, populations of 1/6 in MO*, 1/2 in I and 1/3 in MX₂*. If all of I returns to MO*, pulse 2 raises MX₂* from 1/3 to its target of 1/2, so $n=-1/6$ although $r_1r_2>1$. In general, let $K_I$ be the ratio of I to MO* after pulse 1, so $\theta_I/s=K_I/(1+r_1)$, and let a fraction $f$ of I return to MO* before pulse 2 ends. The MX₂* fraction after pulse 2 is then $(s+f\theta_I)/(1+r_2)$, and $n=s\,(r_1r_2-1-K_If)/[(1+r_1)(1+r_2)]$. The example has $K_I=3$, $f=1$, $s=1/2$. A long life is not enough: with $K_I=1000$, $f=0.02$ and $r_1r_2=4$, 98 % of I survives and $n$ is still negative. The sign rule therefore belongs to the two-state model, and it carries over to an intermediate only when $K_If$ is small beside $|r_1r_2-1|$.

The numerical output below comes from calculations that also propagated the site populations for random rates; the yield formula, its sign, the swapped order and the frozen intermediate were all tested there.

**Q:** So both deposition and etching can be downhill at the same temperature?

**A:** Yes, since they are independent reactions. Take round model parameters that stand for no particular material: $T=550$ K, so $kT=0.0474$ eV, reagents at $10^{-3}$ bar and by-products at $10^{-5}$ bar. The standard free energies of the halves are $-1.4$ and $-1.6$ eV for deposition, $-0.8$ and $-0.2$ eV for etching. For deposition,

$$\Delta G_{\rm dep}=-3.0-0.0474\,\ln\frac{(10^{-3})^2}{(10^{-5})^2}=-3.44\ \text{eV},$$

or $-332$ kJ/mol. The etch consumes two HX and one ML₂ and releases one H₂O and two MXL:

$$\Delta G_{\rm etch}=-1.0-0.0474\,\ln\frac{(10^{-3})^3}{(10^{-5})^3}=-1.65\ \text{eV},$$

or $-160$ kJ/mol. Both are negative. Were the etch reversed deposition, its free energy under the same conditions would be $+3.44$ eV.

With barriers of 1.0 eV for both deposition halves and 1 s pulses, deposition adds 0.999 layer per cycle, in either pulse order. For etching the barriers are 0.8 and 1.0 eV, and the pulses last 10 s for HX and 1 s for ML₂. The forward rates are 0.535 and 7.87 s⁻¹, and the backward rates are negligible beside them. Hence $e_1\approx e^{-5.35}\approx0.005$ and $e_2\approx e^{-7.87}\approx0.0004$, and the etch removes about $(1-0.005)(1-0.0004)\approx0.995$ layer per cycle. The small shortfall comes mainly from the HX pulse, which has not quite saturated.

**Q:** Where does the etch get its driving force, if making the oxide was already so favourable?

**A:** From the gas. In the model, deposition plus etching leaves

$$\mathrm{2\,ML_2+2\,HX\to2\,MXL+2\,HL},$$

with a standard free energy of $-3.0-1.0=-4.0$ eV. Read the other way, $\Delta G^\circ_{\rm etch}=-4.0-(-3.0)=-1.0$ eV. The ligand exchange pays back the 3.0 eV gained when the oxide formed, and 1.0 eV is left.

This is a condition on the reagents; reversibility does not promise it. With a less favourable exchange, $\Delta G_{\rm cycle}$ could be positive at the pressures present in the pulses. The formula then gives $n<0$: if the by-products were supplied at those pressures, the intended etch would consume them and grow oxide. In a reactor where they come only from the etch and are pumped away, their pressures settle lower, and the etch is slowed rather than reversed. And if $\Delta G_{\rm cycle}$ is negative but a barrier is high, $n$ is positive and may still be too small to use.

**Q:** Could I force true reversed deposition by adding a great deal of the by-product HL?

**A:** In principle. If each pulse drives only its own half-reaction, or if all gases are present together, deposition stops when $r_1r_2=1$. With $K=e^{3.0/0.0474}\approx3.1\times10^{27}$ and pressures in bar, this reads

$$K\,\frac{p_{\rm ML_2}\,p_{\rm H_2O}}{p_{\rm HL}^2}=1
\quad\Rightarrow\quad p_{\rm HL}=\sqrt{K\,p_{\rm ML_2}\,p_{\rm H_2O}}.$$

At the reagent pressures above, $p_{\rm HL}\approx10^{-3}\times5.6\times10^{13}=5.6\times10^{10}$ bar. No gas is ideal there, so the number is a formal measure of how far away reversal lies, not a forecast for a compressed gas. At such pressures HL would also drive both backward steps in both pulses. Allowing that lowers the stopping pressure of the pulsed cycle to about $9\times10^{9}$ bar for 1 s pulses and $4\times10^{9}$ bar for 10 s pulses, so it then depends on pulse length and barriers, but it stays far out of reach.

**Q:** Then leave out the reagents. If ML₂ and H₂O are pumped away as they form, even an unfavourable reaction should proceed.

**A:** It should, and this is the fairest case for reversed deposition. Let all steps act together in steady state. Sites enter the L* state at rate $(a_1+b_2)(1-\theta)$ and leave it at $(b_1+a_2)\theta$. Setting these equal gives $\theta=(a_1+b_2)/S$ with $S=a_1+a_2+b_1+b_2$, hence $1-\theta=(b_1+a_2)/S$. The net deposition rate is

$$J=a_2\theta-b_2(1-\theta)=\frac{a_2a_1+a_2b_2-b_2b_1-b_2a_2}{S}=\frac{a_1a_2-b_1b_2}{S}.$$

Without ML₂ and H₂O, $a_1=a_2=0$, and

$$J=-\frac{b_1b_2}{b_1+b_2},\qquad \frac1{|J|}=\frac1{b_1}+\frac1{b_2}.$$

The minus sign means removal. But the barriers are now climbed from the product side: $1.0+1.4=2.4$ eV and $1.0+1.6=2.6$ eV. In 1 bar of HL the rates are $b_1=1.17\times10^{-9}$ and $b_2=1.72\times10^{-11}$ s⁻¹, so one layer takes

$$\frac{1}{1.17\times10^{-9}}+\frac{1}{1.72\times10^{-11}}\approx5.9\times10^{10}\ \text{s},$$

about 1900 years. The etch needs $11/0.995\approx11$ s of dosing per layer, purges not counted. The removal must also be very clean: if ML₂ and H₂O each build up to $1/\sqrt K\approx1.8\times10^{-14}$ bar, reversed deposition stalls.

These times belong to the chosen barriers and temperature. A catalyst that lowered a barrier would speed up both directions of that step by the same factor. It could shorten the 1900 years, but it could not move the stalling pressure, which contains no barrier.

**Q:** Suppose I saw only a film getting thinner. Is there an experiment that would tell the two processes apart?

**A:** Change the pressure of the metal precursor. In the etch ML₂ is a reagent. With its pulse cut to 0.1 s, so that it does not saturate, doubling its pressure raises the removal from 0.54 to 0.79 layer per cycle.

In reversed deposition ML₂ is a product and should hinder removal. To see this in the pulsed model, set HL formally at four times the stopping pressure. Both pulses then saturate, and the removal per cycle is

$$-n\approx\theta_2-\theta_1=\frac1{1+r_2}-\frac{r_1}{1+r_1}.$$

Doubling the ML₂ pressure doubles $r_1$, which raises the subtracted term. The calculated removal falls from 0.297 to 0.269 layer per cycle. These values keep each pulse to its own half-reaction; if HL drives both backward steps in both pulses, removal is no longer self-limited and falls from 7.3 to 7.2 layers per cycle, a response of the same sign. The opposite signs of the two responses follow from the side of the reaction on which ML₂ stands.

For alumina, the gas leaving the reactor is a second indicator. Reversed deposition would consume methane and release trimethylaluminium, whereas the etch written above consumes trimethylaluminium and releases AlF(CH₃)₂.

**Q:** Then I would put it this way. Reversibility tells me how each reaction is tied to its own reverse. It does not make two processes reverses of each other because one adds a film and the other removes it.

**A:** Yes. To judge a proposed etch, start from its own net reaction. Find the free energy at the pressures present in each pulse, by-products included, and then ask whether the barriers allow a useful rate. In the two-state model these two questions are enough. A real etch must also be checked for what that model leaves out, such as side reactions, by-products that act in both pulses and intermediates that react outside their own pulse.

## Computed results

```
Alumina net reactions, products positive:
  deposition: +1 Al2O3, -2 Al(CH3)3, -3 H2O, +6 CH4
  etching: -1 Al2O3, -4 Al(CH3)3, +3 H2O, -6 HF, +6 AlF(CH3)2
  sum: -6 Al(CH3)3, +6 CH4, -6 HF, +6 AlF(CH3)2
Largest error of yield formula, random rates: 1.5e-14 layers
Model inputs:
  temperature: 550 K;  kT: 0.04740 eV
  attempt rate kT/h: 1.146e+13 1/s
  reagent pressure: 1e-03 bar
  by-product pressure: 1e-05 bar
  standard dG, deposition halves: -1.4, -1.6 eV
  standard dG, etching halves: -0.8, -0.2 eV
  barriers, deposition: 1.0, 1.0 eV
  barriers, etching: 0.8, 1.0 eV
  pulses ML2, H2O, HX: 1.0, 1.0, 10.0 s
Deposition at the dosed pressures:
  half 1: forward 7.870e+00 1/s, backward 1.168e-14 1/s, ratio r 6.738e+14
  half 2: forward 7.870e+00 1/s, backward 1.717e-16 1/s, ratio r 4.583e+16
  cycle dG: -3.437 eV = -331.6 kJ/mol
  layers per cycle: 0.99924
Etching at the dosed pressures:
  half 1: forward 5.353e-01 1/s, backward 2.500e-07 1/s, ratio r 2.141e+06
  half 2: forward 7.870e+00 1/s, backward 1.157e-08 1/s, ratio r 6.802e+08
  cycle dG: -1.655 eV = -159.7 kJ/mol
  layers per cycle: 0.99489
Deposition with pulses swapped: 0.99924 layers added per cycle
Standard dG, deposition plus etching: -4.00 eV
Equilibrium constant of deposition: 3.088e+27
HL pressure that stops deposition (ideal gas): 5.557e+10 bar
Layers removed per cycle, ML2 pressure x1 and x2:
  reversed deposition at 4 times the stopping pressure: 0.2972, 0.2694
  etching with ML2 pulse of 0.1 s: 0.5434, 0.7898
Reversed deposition in 1 bar HL, no ML2 or H2O:
  reverse rates, halves 1 and 2: 1.168e-09, 1.717e-11 1/s
  time per layer: 5.910e+10 s = 1873 years
  ML2 = H2O pressure at which it stalls: 1.799e-14 bar
Etching, dosing time per layer: 11.06 s
```
